# How a Specular Electron Beam Counts Growing Layers: a program that tests the result

```python
"""
Specular electron diffraction during perfect layer-by-layer growth.
Result under test: I/I_flat = 1 - 4 c (1-c) sin^2(phi/2), which is
(1-2c)^2 at antiphase, phi = odd multiple of pi.
c: covered fraction of the one incomplete layer; d: cell height;
phi = 2 k d sin(theta): phase between terraces one cell apart;
k: vacuum wavenumber; theta: glancing angle.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.stats import binom

rng = np.random.default_rng(7)

# Rough round inputs in the regime of LaMnO3 film growth
d = 0.39
beam_energy = 20000.0
rate = 0.02                 # layers per second
inner_potential = 15.0
absorption_ratio = 0.10     # imaginary / real potential
plane_position = np.array([0.25, 0.75])   # LaO and MnO2, units of d
plane_weight = np.array([0.6, 0.4])
plane_width = 0.03
attenuation = 0.8           # amplitude factor per covering cell

rest_energy = const.m_e * const.c**2 / const.e
pc = np.sqrt(beam_energy**2 + 2 * beam_energy * rest_energy)
wavelength = const.h * const.c / const.e / pc * 1e9
k = 2 * np.pi / wavelength
gamma = 1 + beam_energy / rest_energy
theta = np.arcsin(3 * wavelength / (4 * d))
kz = k * np.sin(theta)
phi_anti = 2 * kz * d
# converts a potential in eV to a squared wavenumber in nm^-2
ev_to_k2 = 2 * gamma * const.m_e * const.e / const.hbar**2 * 1e-18
normal_energy = kz**2 / ev_to_k2


# ---- Single scattering: explicit sum over the contents of columns ----
levels = np.arange(-80, 4)


def columns(heights, phi):
    """Amplitude of each column; a cell is weakened by cells above it."""
    above = heights[:, None] - levels[None, :]
    weight = np.where(above >= 0, attenuation**np.maximum(above, 0), 0.0)
    cell = np.sum(plane_weight * np.exp(-1j * phi * plane_position))
    return cell * (weight @ np.exp(-1j * phi * levels))


def relative_intensity(heights, phi):
    flat = columns(np.zeros(1, dtype=int), phi)[0]
    return abs(np.mean(columns(heights, phi)) / flat)**2


side = 20
sites = side**2
heights = np.zeros(sites, dtype=int)
history = [relative_intensity(heights, phi_anti)]
half_surface = None
for deposited in range(1, 2 * sites + 1):
    lowest = np.flatnonzero(heights == heights.min())
    heights[rng.choice(lowest)] += 1
    history.append(relative_intensity(heights, phi_anti))
    if deposited == sites // 2:
        half_surface = heights.copy()
history = np.array(history)
coverage = (np.arange(2 * sites + 1) / sites) % 1.0
growth_error = np.max(abs(history - (1 - 2 * coverage)**2))
assert growth_error < 1e-6
period_mean = np.mean(history[:sites])
assert abs(period_mean - 1 / 3) < 1e-4
# one-sided slopes differ from 4 by 4/sites because of the finite step
slope_before = (history[sites] - history[sites - 1]) * sites
slope_after = (history[sites + 1] - history[sites]) * sites
assert abs(slope_before - 4) < 0.02 and abs(slope_after + 4) < 0.02

for c in (0.1, 0.25, 0.5, 0.8):
    surface = np.zeros(sites, dtype=int)
    surface[:round(c * sites)] = 1          # one compact island
    for phi in (0.7, 2.0, np.pi, 2 * np.pi, phi_anti):
        law = 1 - 4 * c * (1 - c) * np.sin(phi / 2)**2
        assert abs(relative_intensity(surface, phi) - law) < 1e-6
    amplitudes = columns(surface, phi_anti).reshape(side, side)
    power = abs(np.fft.fft2(amplitudes))**2
    diffuse = 1 - power[0, 0] / power.sum()
    assert abs(diffuse - 4 * c * (1 - c)) < 1e-6

# Misplaced cells when exactly one layer has been deposited
misplaced = 0.05
count = round(misplaced * sites)
rough = np.ones(sites, dtype=int)
rough[:count] = 0
rough[count:2 * count] = 2
rough_peak = relative_intensity(rough, phi_anti)
assert abs(rough_peak - (1 - 4 * misplaced)**2) < 1e-6

# Angular misset at half coverage
misset_deg = 0.1
phi_misset = 2 * k * d * np.sin(theta + np.radians(misset_deg))
misset_min = relative_intensity(half_surface, phi_misset)
assert abs(misset_min - np.sin((phi_misset - phi_anti) / 2)**2) < 1e-6

# Gaussian beam divergence at half coverage, integrated over true angles
divergence_mrad = 0.5
node, node_weight = np.polynomial.hermite_e.hermegauss(40)
node_weight = node_weight / node_weight.sum()
angles = theta + divergence_mrad * 1e-3 * node
phases = 2 * k * d * np.sin(angles)
divergence_min = np.sum(node_weight * abs(1 + np.exp(-1j * phases))**2) / 4
phase_spread = 2 * k * d * np.cos(theta) * divergence_mrad * 1e-3
assert abs(divergence_min - (1 - np.exp(-phase_spread**2 / 2)) / 2) < 1e-4

# Finite coherent patches made of independently covered square blocks
patch_width, block_width = 100.0, 10.0
blocks = round((patch_width / block_width)**2)
filled = np.arange(blocks + 1)
for c in (0.2, 0.5):
    patch_mean = np.sum(binom.pmf(filled, blocks, c)
                        * (1 - 2 * filled / blocks)**2)
    assert abs(patch_mean - (1 - 2*c)**2 - 4*c*(1 - c)/blocks) < 1e-10

# Independent thermal displacements along the normal, same rms for all cells
thermal_rms = 0.01
thermal_factor = abs(np.sum(node_weight
                            * np.exp(2j * kz * thermal_rms * node)))**2
assert abs(thermal_factor - np.exp(-(2 * kz * thermal_rms)**2)) < 1e-10


# ---- Wave equation: semi-infinite crystal below an averaged layer ----
def layer_matrix(potential_k2, step):
    """Carries (psi, dpsi/dx) downward through one layer."""
    total = np.eye(2, dtype=complex)
    for u in potential_k2:
        kappa = np.sqrt(kz**2 - u + 0j)
        co, si = np.cos(kappa * step), np.sin(kappa * step)
        total = np.array([[co, si / kappa], [-kappa * si, co]]) @ total
    return total


def reflection(coverages, strength, slices=300):
    """Amplitudes referred to the top plane of the partial layer."""
    step = d / slices
    x = (np.arange(slices) + 0.5) * step
    # depth runs downward, so plane heights are measured from below
    centre = d * (1 - plane_position)
    profile = np.exp(-(x[:, None] - centre)**2 / (2 * plane_width**2))
    profile = profile @ plane_weight
    profile = profile / profile.mean()
    u = -strength * ev_to_k2 * inner_potential * profile
    u = u * (1 + 1j * absorption_ratio)
    values, vectors = np.linalg.eig(layer_matrix(u, step))
    decaying = vectors[:, np.argmin(abs(values))]
    result = []
    for c in coverages:
        top = np.linalg.solve(layer_matrix(c * u, step), decaying)
        log_slope = top[1] / top[0]
        result.append((1j * kz - log_slope) / (1j * kz + log_slope))
    return np.array(result)


c_grid = np.linspace(0, 1, 101)
weak = reflection(c_grid, 1e-4)
weak_ratio = abs(weak / weak[0])**2
weak_error = np.max(abs(weak_ratio - (1 - 2 * c_grid)**2))
# remaining difference is of first order in the small potential
assert weak_error < 5e-3

strong = reflection(c_grid, 1.0)
strong_ratio = abs(strong / strong[0])**2
assert abs(strong_ratio[-1] - 1) < 1e-8
finer = reflection(c_grid[::10], 1.0, slices=600)
finer_ratio = abs(finer / finer[0])**2
assert np.max(abs(finer_ratio - strong_ratio[::10])
              / np.maximum(1, finer_ratio)) < 2e-3

# Wide terraces: add full-strength reflections of bare and covered areas
terraces = (1 - c_grid) * strong[0] + c_grid * strong[-1]
terrace_ratio = abs(terraces / strong[0])**2
terrace_error = np.max(abs(terrace_ratio - (1 - 2 * c_grid)**2))
assert terrace_error < 1e-8

# ---- Numbers for the worked example ----
print(f"Cell height: {d:.2f} nm")
print(f"Beam energy: {beam_energy/1000:.0f} keV")
print(f"Wavelength: {wavelength*1000:.3f} pm")
print(f"Vacuum wavenumber: {k:.1f} nm^-1")
print(f"Glancing angle, phi = 3 pi: {np.degrees(theta):.3f} degrees")
print(f"Momentum transfer q_z: {2*kz:.2f} nm^-1")
print(f"Terrace phase / pi: {phi_anti/np.pi:.4f}")
print(f"Growth rate: {rate:.3f} layers/s = {rate*d*60:.3f} nm/min")
print(f"Oscillation period: {1/rate:.1f} s")
for c in (0.0, 0.1, 0.25, 0.5, 0.75, 1.0):
    print(f"t = {c/rate:.1f} s, c = {c:.2f}: "
          f"I/I_flat = {history[round(c*sites)]:.4f}")
print(f"Mean over one period: {period_mean:.4f}")
print(f"Slope before completion: {slope_before:.3f} per layer")
print(f"Slope after completion: {slope_after:.3f} per layer")
print(f"Sites in deposition test: {sites}")
print(f"Largest error in deposition test: {growth_error:.1e}")
print(f"Misplaced fraction: {misplaced:.2f} layer")
print(f"Maximum with misplaced cells: {rough_peak:.3f}")
print(f"Angular misset: {misset_deg:.2f} degrees")
print(f"Half-coverage intensity with misset: {misset_min:.3f}")
print(f"Beam divergence, rms: {divergence_mrad:.2f} mrad")
print(f"Phase spread, rms: {phase_spread:.3f} rad")
print(f"Half-coverage intensity with divergence: {divergence_min:.4f}")
print(f"Coherent patch width: {patch_width:.0f} nm")
print(f"Independent block width: {block_width:.0f} nm")
print(f"Half-coverage intensity from patches: {patch_mean:.4f}")
print(f"Thermal displacement, rms: {thermal_rms:.3f} nm")
print(f"Common thermal intensity factor: {thermal_factor:.3f}")
print(f"Ray run per step height: {d/np.tan(theta):.1f} nm")
print(f"Normal energy: {normal_energy:.2f} eV")
print(f"Model inner potential: {inner_potential:.1f} eV")
print(f"Model absorption ratio: {absorption_ratio:.2f}")
print(f"Model plane width, rms: {plane_width:.3f} nm")
print(f"Model plane weights: {plane_weight[0]:.1f}, {plane_weight[1]:.1f}")
print(f"Flat-surface model reflectivity: {abs(strong[0])**2:.3e}")
print(f"Weak-potential largest error: {weak_error:.1e}")
print(f"Wide-terrace largest error: {terrace_error:.1e}")
for index in (25, 50, 75):
    print(f"Averaged layer, c = {c_grid[index]:.2f}: "
          f"I/I_flat = {strong_ratio[index]:.4f}")
low, high = np.argmin(strong_ratio), np.argmax(strong_ratio)
print(f"Averaged-layer minimum: {strong_ratio[low]:.4f} "
      f"at c = {c_grid[low]:.2f}")
print(f"Averaged-layer maximum: {strong_ratio[high]:.4f} "
      f"at c = {c_grid[high]:.2f}")
print("verified")
```

Output:

```
Cell height: 0.39 nm
Beam energy: 20 keV
Wavelength: 8.589 pm
Vacuum wavenumber: 731.6 nm^-1
Glancing angle, phi = 3 pi: 0.946 degrees
Momentum transfer q_z: 24.17 nm^-1
Terrace phase / pi: 3.0000
Growth rate: 0.020 layers/s = 0.468 nm/min
Oscillation period: 50.0 s
t = 0.0 s, c = 0.00: I/I_flat = 1.0000
t = 5.0 s, c = 0.10: I/I_flat = 0.6400
t = 12.5 s, c = 0.25: I/I_flat = 0.2500
t = 25.0 s, c = 0.50: I/I_flat = 0.0000
t = 37.5 s, c = 0.75: I/I_flat = 0.2500
t = 50.0 s, c = 1.00: I/I_flat = 1.0000
Mean over one period: 0.3333
Slope before completion: 3.990 per layer
Slope after completion: -3.990 per layer
Sites in deposition test: 400
Largest error in deposition test: 5.1e-08
Misplaced fraction: 0.05 layer
Maximum with misplaced cells: 0.640
Angular misset: 0.10 degrees
Half-coverage intensity with misset: 0.228
Beam divergence, rms: 0.50 mrad
Phase spread, rms: 0.285 rad
Half-coverage intensity with divergence: 0.0199
Coherent patch width: 100 nm
Independent block width: 10 nm
Half-coverage intensity from patches: 0.0100
Thermal displacement, rms: 0.010 nm
Common thermal intensity factor: 0.943
Ray run per step height: 23.6 nm
Normal energy: 5.35 eV
Model inner potential: 15.0 eV
Model absorption ratio: 0.10
Model plane width, rms: 0.030 nm
Model plane weights: 0.6, 0.4
Flat-surface model reflectivity: 9.102e-02
Weak-potential largest error: 3.0e-05
Wide-terrace largest error: 3.8e-15
Averaged layer, c = 0.25: I/I_flat = 6.0142
Averaged layer, c = 0.50: I/I_flat = 6.2685
Averaged layer, c = 0.75: I/I_flat = 3.4320
Averaged-layer minimum: 0.9947 at c = 0.99
Averaged-layer maximum: 6.5852 at c = 0.39
verified
```
